# Thermal edge fluctuations of a circular island at fixed area: a numerical check

```python
# Result under test: a closed step of fixed enclosed area pi R^2 and isotropic
# line tension beta has, for n >= 2 and small slopes,
#     <|r_n|^2> = kT R / (2 pi beta (n^2 - 1)),
# where r(theta) = r_0 + sum over n != 0 of r_n exp(i n theta).
# Real amplitudes: a_n cos(n theta) + b_n sin(n theta), |r_n|^2=(a_n^2+b_n^2)/4.
# Reduced units (R = beta = 1) are used for shapes; x = kT/(beta R).
import numpy as np
from scipy.constants import k as boltzmann, e as charge


def make_basis(modes, points):
    theta = 2 * np.pi * np.arange(points) / points
    angle = np.outer(modes, theta)
    n = np.array(modes)[:, None]
    shape = np.vstack([np.cos(angle), np.sin(angle)])
    slope = np.vstack([-n * np.sin(angle), n * np.cos(angle)])
    return theta, shape, slope


def edge_shape(coeffs, basis, fixed_area=True):
    theta, shape, slope = basis
    if fixed_area:
        mean_radius = np.sqrt(1 - 0.5 * np.sum(coeffs**2, axis=-1))
    else:
        mean_radius = np.ones(coeffs.shape[:-1])
    return mean_radius[..., None] + coeffs @ shape, coeffs @ slope


def edge_energy(coeffs, basis, anisotropy=0.0, fixed_area=True):
    # Full nonlinear integral of tension over arc length.
    r, dr = edge_shape(coeffs, basis, fixed_area)
    density = np.sqrt(r * r + dr * dr)
    if anisotropy:
        normal_angle = basis[0] - np.arctan2(dr, r)
        density = density * (1 + anisotropy * np.cos(3 * normal_angle))
    return 2 * np.pi * density.mean(axis=-1)


def hessian(center, energy, h=3e-4):
    shift = h * np.eye(len(center))
    plus = shift[:, None, :] + shift[None, :, :]
    minus = shift[:, None, :] - shift[None, :, :]
    return (energy(center + plus) + energy(center - plus)
            - energy(center + minus) - energy(center - minus)) / (4 * h * h)


def gradient(center, energy, h=3e-4):
    shift = h * np.eye(len(center))
    return (energy(center + shift) - energy(center - shift)) / (2 * h)


def reduced_formula(n, x):
    return x / (2 * np.pi * (np.asarray(n, float)**2 - 1))


# --- Area constraint and stiffness of each mode, from the full length ---
low_modes = np.arange(1, 9)
basis = make_basis(low_modes, 128)
rng = np.random.default_rng(5)
trial_shape = 0.02 * rng.normal(size=16)
radius, _ = edge_shape(trial_shape, basis)
assert abs(np.pi * np.mean(radius**2) - np.pi) < 1e-12

H_area = hessian(np.zeros(16), lambda c: edge_energy(c, basis))
H_radius = hessian(np.zeros(16),
                   lambda c: edge_energy(c, basis, fixed_area=False))
expected = np.pi * np.tile(low_modes**2 - 1.0, 2)
assert np.max(np.abs(H_area - np.diag(expected))) < 0.02
assert abs(H_area[0, 0]) < 1e-4          # translation costs nothing
assert np.allclose(np.diag(H_radius), np.pi * np.tile(low_modes**2, 2),
                   rtol=1e-3)
factor_area = H_area[1, 1] / np.pi
factor_radius = H_radius[1, 1] / np.pi


# --- Thermal averages with the full length (no quadratic approximation) ---
mc_modes = np.arange(2, 7)
mc_basis = make_basis(mc_modes, 48)


def sample_edge(x, seed, blocks=200, block_size=2000):
    # Independent Gaussian edges, wider than the thermal ones, are weighted
    # by (Boltzmann factor of the full length) / (density of the draw).
    generator = np.random.default_rng(seed)
    count = len(mc_modes)
    draw_width = 1.3 * np.sqrt(x / np.pi) / np.tile(mc_modes, 2)
    weight_sum = np.zeros(blocks)
    weight_square = 0.0
    square_sum = np.zeros((blocks, count))
    energy_sum = 0.0
    for block in range(blocks):
        z = generator.normal(size=(block_size, 2 * count))
        coeffs = draw_width * z
        excess = (edge_energy(coeffs, mc_basis) - 2 * np.pi) / x
        weight = np.exp(0.5 * np.sum(z * z, axis=1) - excess)
        square = (coeffs[:, :count]**2 + coeffs[:, count:]**2) / 4
        weight_sum[block] = weight.sum()
        weight_square += np.sum(weight**2)
        square_sum[block] = weight @ square
        energy_sum += weight @ excess
    total = weight_sum.sum()
    # Fraction of edges that effectively contribute to the averages.
    assert total**2 / weight_square / (blocks * block_size) > 0.2
    block_means = square_sum / weight_sum[:, None]
    error = block_means.std(axis=0, ddof=1) / np.sqrt(blocks)
    return square_sum.sum(axis=0) / total, error, energy_sum / total


x_small = 2e-4
mc_small, mc_small_err, mc_energy = sample_edge(x_small, 11)
ratio_small = mc_small / reduced_formula(mc_modes, x_small)
# 2 percent covers sampling noise and the small finite-slope correction.
assert np.all(np.abs(ratio_small - 1) < 0.02)
assert abs(mc_energy / len(mc_modes) - 1) < 0.02

# --- Example: rough values in the regime of Si(111) bilayer islands ---
R = 50.0                   # nm
T = 1200.0                 # K
beta = 0.3                 # eV/nm
lattice = 0.384            # nm, surface lattice parameter
anisotropy = 0.02          # assumed relative threefold part of beta
repulsion = 0.05           # eV nm, step repulsion energy/length = value/l^2
neighbour = 50.0           # nm, distance to next step
attach_time = 1e-6         # s, per edge site
kT = boltzmann * T / charge
x = kT / (beta * R)


def mean_square(n):
    return kT * R / (2 * np.pi * beta * (n * n - 1))


# --- Edge width from a real-space quadratic form ---
M = 400
spacing = 2 * np.pi / M
identity = np.eye(M)
laplace = (2 * identity - np.roll(identity, 1, axis=0)
           - np.roll(identity, -1, axis=0))
K = beta / R * (laplace / spacing - spacing * identity)
eigenvalues = np.linalg.eigvalsh(K)
# Remove the uniform mode and the two translations.
width2_matrix = kT / M * np.sum(1 / eigenvalues[3:])
width2 = 3 * kT * R / (4 * np.pi * beta)
assert abs(width2_matrix / width2 - 1) < 2e-3

# --- Finite-slope correction at the example's own temperature ---
# Modes 2 to 6 only, with equal prior weight for all a_n and b_n. The size
# depends on that weight and grows when shorter waves are kept.
mc_real, mc_real_err, _ = sample_edge(x, 23)
real_formula = reduced_formula(mc_modes, x)
anharmonic = 100 * (mc_real / real_formula - 1)
anharmonic_err = 100 * mc_real_err / real_formula
assert np.all(np.abs(anharmonic) < 15)

# --- Mean-square slope accumulated up to a mode number ---
n_lattice = int(np.pi * R / lattice)      # wavelength of two lattice spacings
n_all = np.arange(2, n_lattice + 1)
slope2 = np.cumsum(2 * n_all**2 * mean_square(n_all.astype(float)) / R**2)
n_smooth = n_all[slope2 <= 0.1][-1]

# --- Threefold anisotropy: equilibrium shape, then its fluctuations ---
an_modes = np.arange(2, 13)
an_basis = make_basis(an_modes, 128)


def an_energy(coeffs):
    return edge_energy(coeffs, an_basis, anisotropy)


equilibrium = np.zeros(2 * len(an_modes))
for _ in range(10):
    equilibrium = equilibrium - np.linalg.solve(
        hessian(equilibrium, an_energy), gradient(equilibrium, an_energy))
assert np.max(np.abs(gradient(equilibrium, an_energy))) < 1e-6
an_hessian = hessian(equilibrium, an_energy)
assert np.linalg.eigvalsh(an_hessian)[0] > 0
assert abs(equilibrium[1] / anisotropy - 1) < 0.1
covariance = np.diag(np.linalg.inv(an_hessian))
an_square = (covariance[:len(an_modes)] + covariance[len(an_modes):]) / 4
an_change = 100 * (an_square / reduced_formula(an_modes, 1.0) - 1)
static_r3 = R * abs(equilibrium[1]) / 2

# --- Curvature response that drives relaxation ---
theta = 2 * np.pi * np.arange(256) / 256
for n in range(1, 7):
    small = 1e-5
    r = 1 + small * np.cos(n * theta)
    dr = -small * n * np.sin(n * theta)
    ddr = -small * n * n * np.cos(n * theta)
    curvature = (r * r + 2 * dr * dr - r * ddr) / (r * r + dr * dr)**1.5
    response = 2 * np.mean(curvature * np.cos(n * theta)) / small
    assert abs(response - (n * n - 1)) < 1e-3
mobility = lattice**3 / attach_time
tau2 = kT * R**2 / (mobility * beta * 3)
speed_limit = 0.01 * R / tau2

# --- Neighbouring step and exchange of atoms with the terrace ---
dl = 0.1


def pair_energy(distance):
    return repulsion / distance**2


confinement = (pair_energy(neighbour + dl) - 2 * pair_energy(neighbour)
               + pair_energy(neighbour - dl)) / dl**2
neighbour_change = 100 * confinement / (beta * 3 / R**2)
atom_area = np.sqrt(3) / 4 * lattice**2    # two atoms per bilayer cell
supersaturation = 100 * np.expm1(beta * atom_area / (R * kT))

print("INPUTS (rough, Si(111)-like)")
print(f"island radius R = {R:.1f} nm")
print(f"temperature T = {T:.0f} K")
print(f"line tension beta = {beta:.2f} eV/nm")
print(f"surface lattice parameter = {lattice:.3f} nm")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"kT/(beta R) = {x:.5f} (no unit)")
print("TESTS")
print(f"n=2 stiffness factor, fixed area = {factor_area:.4f}")
print(f"n=2 stiffness factor, fixed r_0 = {factor_radius:.4f}")
print(f"sampling test at kT/(beta R) = {x_small:.1e}")
for n, q, s in zip(mc_modes, ratio_small,
                   mc_small_err / reduced_formula(mc_modes, x_small)):
    print(f"n={n} sampled/formula = {q:.4f} +- {s:.4f}")
print(f"sampled energy per n = {mc_energy/len(mc_modes):.4f} kT")
print("RESULTS")
for n in (2, 3, 4, 5, 6, 10):
    ms = mean_square(n)
    print(f"n={n} <|r_n|^2> = {ms:.4f} nm^2, rms = {ms**0.5:.4f} nm")
print(f"n=2 rms |r_n| = {10*mean_square(2)**0.5:.2f} angstrom")
print(f"n=2 rms cosine amplitude = {(2*mean_square(2))**0.5:.4f} nm")
print(f"edge width squared, formula = {width2:.4f} nm^2")
print(f"edge width squared, matrix = {width2_matrix:.4f} nm^2")
print(f"rms edge width = {width2**0.5:.4f} nm")
print(f"rms edge width = {10*width2**0.5:.2f} angstrom")
print(f"mean excess length per n = {kT/beta:.4f} nm")
print("NEGLECTED EFFECTS")
for n, d, s in zip(mc_modes[:3], anharmonic, anharmonic_err):
    print(f"n={n} anharmonic change (modes 2-6) = {d:.2f} +- {s:.2f} %")
print(f"last mode before mean-square slope exceeds 0.1 = {n_smooth}")
print(f"its wavelength = {2*np.pi*R/n_smooth:.2f} nm")
print(f"lattice cutoff mode = {n_lattice}")
print(f"formal mean-square slope at cutoff = {slope2[-1]:.3f}")
print(f"assumed threefold anisotropy = {100*anisotropy:.1f} %")
print(f"static |r_3| from anisotropy = {static_r3:.4f} nm")
for n, d in zip(an_modes[:3], an_change):
    print(f"n={n} change of variance about static shape, anisotropy = {d:.2f} %")
print(f"step repulsion coefficient = {repulsion:.3f} eV nm")
print(f"neighbour distance = {neighbour:.1f} nm")
print(f"n=2 stiffness change, neighbour, no curvature or length terms = {neighbour_change:.4f} %")
print(f"area per atom = {atom_area:.5f} nm^2")
print(f"balancing supersaturation = {supersaturation:.3f} %")
print(f"attachment time per site = {attach_time:.1e} s")
print(f"step mobility = {mobility:.3e} nm^3/s")
print(f"n=2 relaxation time = {tau2:.3e} s")
print(f"edge speed for 1% of R per tau_2 = {speed_limit:.1f} nm/s")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough, Si(111)-like)
island radius R = 50.0 nm
temperature T = 1200 K
line tension beta = 0.30 eV/nm
surface lattice parameter = 0.384 nm
thermal energy kT = 0.10341 eV
kT/(beta R) = 0.00689 (no unit)
TESTS
n=2 stiffness factor, fixed area = 3.0000
n=2 stiffness factor, fixed r_0 = 4.0000
sampling test at kT/(beta R) = 2.0e-04
n=2 sampled/formula = 1.0010 +- 0.0020
n=3 sampled/formula = 0.9983 +- 0.0017
n=4 sampled/formula = 1.0024 +- 0.0017
n=5 sampled/formula = 0.9990 +- 0.0017
n=6 sampled/formula = 0.9996 +- 0.0017
sampled energy per n = 0.9998 kT
RESULTS
n=2 <|r_n|^2> = 0.9143 nm^2, rms = 0.9562 nm
n=3 <|r_n|^2> = 0.3429 nm^2, rms = 0.5856 nm
n=4 <|r_n|^2> = 0.1829 nm^2, rms = 0.4276 nm
n=5 <|r_n|^2> = 0.1143 nm^2, rms = 0.3381 nm
n=6 <|r_n|^2> = 0.0784 nm^2, rms = 0.2799 nm
n=10 <|r_n|^2> = 0.0277 nm^2, rms = 0.1665 nm
n=2 rms |r_n| = 9.56 angstrom
n=2 rms cosine amplitude = 1.3523 nm
edge width squared, formula = 4.1145 nm^2
edge width squared, matrix = 4.1145 nm^2
rms edge width = 2.0284 nm
rms edge width = 20.28 angstrom
mean excess length per n = 0.3447 nm
NEGLECTED EFFECTS
n=2 anharmonic change (modes 2-6) = 1.41 +- 0.19 %
n=3 anharmonic change (modes 2-6) = 1.60 +- 0.16 %
n=4 anharmonic change (modes 2-6) = 1.54 +- 0.16 %
last mode before mean-square slope exceeds 0.1 = 45
its wavelength = 6.98 nm
lattice cutoff mode = 409
formal mean-square slope at cutoff = 0.897
assumed threefold anisotropy = 2.0 %
static |r_3| from anisotropy = 0.4986 nm
n=2 change of variance about static shape, anisotropy = -0.54 %
n=3 change of variance about static shape, anisotropy = -0.54 %
n=4 change of variance about static shape, anisotropy = -0.52 %
step repulsion coefficient = 0.050 eV nm
neighbour distance = 50.0 nm
n=2 stiffness change, neighbour, no curvature or length terms = 0.0133 %
area per atom = 0.06385 nm^2
balancing supersaturation = 0.371 %
attachment time per site = 1.0e-06 s
step mobility = 5.662e+04 nm^3/s
n=2 relaxation time = 5.073e-03 s
edge speed for 1% of R per tau_2 = 98.6 nm/s
finished without a failed check
```
